**Spiral growth against two-dimensional nucleation on a Ge(111) facet**

The program compares the spiral rate R_sp = hΩ₁v/(2πρ) with the nucleation rates hb(Jv²)^(1/3) on a large facet and hJA on a small one. Here h is the step height, v the speed of a straight step, ρ the critical radius, J the nucleation rate per area and A the facet area; Ω₁ and b are pure numbers found numerically. It asserts that Ω₁ from a shooting calculation agrees with the motion of an initially straight pinned step, and that the closed form for J agrees with a solved master equation for island sizes. It also asserts the bare-fraction law, the logarithmic slopes of the rates, the crossover condition, and that the total layer rate stays within 6% of the faster of two step sources when a fixed source sends out steps at twice or half the layer rate of nucleation alone. Near equal rates the slower source adds more, about 15%. The output gives Ω₁ = 0.331 and b = 1.43, the latter from one random run, so that its last digit is uncertain. For rough germanium melt-growth parameters the two rates cross at an undercooling of 3.0 K. At 1 K the spiral grows at 78 µm/s, while a 1 mm² facet without a dislocation waits about 24 days for one nucleus, a figure extremely sensitive to the assumed step energy. The last lines show how far nucleus shape (at the same step energy per length), prefactor and step energy move the crossover, and estimate strain and self-heating at 1 K. The strain estimate takes a Burgers vector of length h along the facet normal; the shortest one in germanium that gives this step is inclined and longer, which makes the strain energy about 1.5 times larger. The self-heating is good only to order of magnitude, a few millikelvin.

## Program and output

```python
"""
Result under test: on a facet with a screw dislocation the growth rates are
  spiral        R_sp = h * Omega1 * v / (2 pi rho_c)            (power law)
  2D nucleation R_2D = h * b * (J v^2)^(1/3), or h J A on a small facet,
  J = K s^(-3/2) sqrt(x) exp(-pi g^2 / x)                      (exponential)
so the spiral wins at low driving force.
Symbols: x = driving force per atom / kT, g = gamma sqrt(s) / kT,
gamma = step free energy per length, s = area per atom in a layer,
h = step height, v = K x = speed of a straight step, A = facet area,
rho_c = s gamma / (driving force) = critical radius, J = nuclei per area and time,
Omega1 = spiral rotation rate in units v / rho_c, b = multilayer rate constant.
Example: Ge(111) facet growing from its melt, rough typical inputs.
"""
import numpy as np
from math import pi, sqrt, exp, log, gamma as gamma_function
from scipy.constants import k as k_B, e as charge
from scipy.integrate import solve_ivp
from scipy.linalg import solve_banded
from scipy.optimize import brentq

# ---------- inputs (rough typical values) ----------
lattice = 0.57e-9          # m
T_melt = 1200.0            # K
heat_fusion = 0.38 * charge            # J per atom
step_energy = 0.10 * charge / 1e-9     # J/m
speed_per_kelvin = 0.10    # m/s per K
facet_side = 1e-3          # m
shear_modulus = 40e9       # Pa
heat_conductivity = 20.0   # W/(m K)

h = lattice / sqrt(3)
s = lattice**2 * sqrt(3) / 8
assert abs(s * h / (lattice**3 / 8) - 1) < 1e-12   # 8 atoms per cubic cell
kT = k_B * T_melt
g = step_energy * sqrt(s) / kT
x_per_kelvin = heat_fusion / (T_melt * kT)
K = speed_per_kelvin / x_per_kelvin
area = facet_side**2


# ---------- spiral: rotation rate by shooting (units rho_c = v = 1) ----------
def spiral_rotation(strain=0.0):
    """Rotation rate for which the spiral runs smoothly from core to infinity.
    strain: dislocation strain energy at rho_c over the driving force."""
    def drive(r):
        return 1.0 - (strain / (r * r + strain) if strain > 0 else 0.0)

    def outcome(omega):
        def slope(r, y):
            psi = y[0]
            root = sqrt(1 + psi * psi)
            curvature = drive(r) - omega * r / root
            return [root**3 * (curvature - psi / (r * root))]

        def too_steep(r, y):
            return y[0] - (2 * omega * r + 5)

        def turned_back(r, y):
            return y[0] + 1.0
        too_steep.terminal = True
        turned_back.terminal = True
        r0 = 1e-3
        sol = solve_ivp(slope, (r0, 30.0), [0.5 * r0 * drive(r0)],
                        events=(too_steep, turned_back), rtol=1e-8, atol=1e-10)
        return -1 if len(sol.t_events[1]) else 1

    low, high = 0.05, 0.8
    assert outcome(low) == 1 and outcome(high) == -1
    for _ in range(32):
        middle = 0.5 * (low + high)
        if outcome(middle) == 1:
            low = middle
        else:
            high = middle
    return 0.5 * (low + high)


def pinned_step_motion():
    """Let a straight step, pinned at r = 0, move with speed 1 - curvature."""
    dr, n = 0.1, 200
    r = (np.arange(n) + 0.5) * dr

    def rate(t, lag):
        ext = np.concatenate(([lag[0] - 0.5 * dr], lag, [2 * lag[-1] - lag[-2]]))
        d1 = (ext[2:] - ext[:-2]) / (2 * dr)
        d2 = (ext[2:] - 2 * ext[1:-1] + ext[:-2]) / dr**2
        q = 1 + (r * d1)**2
        return (d1 + r * d2) / (r * q) + d1 / r - np.sqrt(q) / r

    sol = solve_ivp(rate, (0, 60), np.zeros(n), method="LSODA", lband=1,
                    uband=1, t_eval=[40, 60], rtol=1e-6, atol=1e-8)
    assert sol.success
    turn = -(sol.y[:, 1] - sol.y[:, 0]) / 20
    return turn[20], turn[150]


Omega1 = spiral_rotation()
turn_inner, turn_outer = pinned_step_motion()
assert abs(turn_inner / Omega1 - 1) < 0.01    # grid error of second order
assert abs(turn_outer / Omega1 - 1) < 0.01    # the whole spiral turns rigidly


# ---------- nucleation: closed form and master equation ----------
def nucleation_rate(dT):
    x = x_per_kelvin * dT
    return K * s**-1.5 * sqrt(x) * exp(-pi * g * g / x)


def nucleation_master(dT):
    """Steady flux through island sizes 1..n_max from the rate equations."""
    x = x_per_kelvin * dT
    n_max = int(4 * pi * g * g / x**2)
    n = np.arange(1, n_max + 1)
    energy = 2 * np.sqrt(pi * n) * g - n * x
    population = np.exp(-energy) / s
    gain = 2 * np.sqrt(pi * s * n) * K / s
    loss = np.zeros(n_max)
    loss[1:] = gain[:-1] * population[:-1] / population[1:]
    band = np.zeros((3, n_max - 1))
    band[0, 1:] = loss[2:]
    band[1] = -(gain[1:] + loss[1:])
    band[2, :-1] = gain[1:-1]
    rhs = np.zeros(n_max - 1)
    rhs[0] = -gain[0] * population[0]
    steady = solve_banded((1, 1), band, rhs)
    return gain[-1] * steady[-1], n, energy, gain, loss


for dT in (2.5, 4.0):
    flux, n, energy, gain, loss = nucleation_master(dT)
    x = x_per_kelvin * dT
    assert abs(flux / nucleation_rate(dT) - 1) < 0.01
    top = int(np.argmax(energy))
    assert abs(n[top] - pi * g * g / x**2) <= 1
    assert abs(energy[top] / (pi * g * g / x) - 1) < 1e-4
    i = int(1.8**2 * n[top])                 # island of about 1.8 critical radii
    radius, rho = sqrt(s * n[i] / pi), sqrt(s) * g / x
    edge_speed = (gain[i] - loss[i]) * s / (2 * pi * radius)
    # corrections of relative order x and 1/(n x) remain
    assert abs(edge_speed / (K * x * (1 - rho / radius)) - 1) < 0.04

# barrier of a triangular nucleus: numerical maximum against p g^2 / x
p_triangle = 3 * sqrt(3)
x = x_per_kelvin * 3
side = np.linspace(0, 8 * sqrt(3) * g / x, 200001)
barrier = np.max(3 * side * g - sqrt(3) / 4 * side**2 * x)
assert abs(barrier / (p_triangle * g * g / x) - 1) < 1e-6

# ---------- spreading islands (units J = v = 1) ----------
rng = np.random.default_rng(7)
t_cover, box = 0.8, 60.0
count = rng.poisson(box**2 * t_cover)
px, py = rng.uniform(0, box, (2, count))
born = rng.uniform(0, t_cover, count)
qx, qy = rng.uniform(1, box - 1, (2, 3000))
reached = ((qx[:, None] - px)**2 + (qy[:, None] - py)**2
           <= (t_cover - born)**2).any(axis=1)
bare_sampled = 1 - reached.mean()
bare_formula = exp(-pi * t_cover**3 / 3)
assert abs(bare_sampled - bare_formula) < 0.05    # sampling noise about 0.015


def layer_rate(box, duration, fit_from, source_rate=0.0):
    """Layers per time when islands nucleate at random on every layer and,
    optionally, a fixed point sends out a new step at source_rate."""
    count = rng.poisson(box**2 * duration)
    t = rng.uniform(0, duration, count)
    px, py = rng.uniform(0, box, (2, count))
    random_one = np.ones(count, bool)
    if source_rate > 0:
        ts = np.arange(1 / source_rate, duration, 1 / source_rate)
        t = np.concatenate((t, ts))
        px = np.concatenate((px, np.full(len(ts), box / 2)))
        py = np.concatenate((py, np.full(len(ts), box / 2)))
        random_one = np.concatenate((random_one, np.zeros(len(ts), bool)))
    order = np.argsort(t)
    t, px, py, random_one = t[order], px[order], py[order], random_one[order]
    first = np.searchsorted(t, t - (box / sqrt(2) + 0.5))
    level = np.zeros(len(t))
    for i in range(len(t)):
        j = first[i]
        dx = np.abs(px[j:i] - px[i])
        dy = np.abs(py[j:i] - py[i])
        dx = np.minimum(dx, box - dx)
        dy = np.minimum(dy, box - dy)
        inside = dx * dx + dy * dy <= (t[i] - t[j:i])**2
        level[i] = 1 + (level[j:i] * inside).max(initial=0)
    use = random_one & (t > fit_from)
    return np.polyfit(t[use], level[use], 1)[0]


b = layer_rate(18.0, 40.0, 8.0)
b_single = 1 / (gamma_function(4 / 3) * (3 / pi)**(1 / 3))
assert b > b_single        # new layers start before the old one is complete
fast = layer_rate(14.0, 50.0, 25.0, 2 * b)
slow = layer_rate(14.0, 50.0, 25.0, 0.5 * b)
assert abs(fast / (2 * b) - 1) < 0.06     # noise, finite box and the slower source: a few percent
assert abs(slow / b - 1) < 0.06


# ---------- both rate laws ----------
def critical_radius(dT):
    return s * step_energy * T_melt / (heat_fusion * dT)


def spiral_rate(dT):
    return h * Omega1 * speed_per_kelvin * dT / (2 * pi * critical_radius(dT))


def many_nuclei_rate(dT):
    return h * b * (nucleation_rate(dT) * (speed_per_kelvin * dT)**2)**(1 / 3)


def single_nucleus_rate(dT):
    return h * nucleation_rate(dT) * area


def log_slope(function, dT):
    d = 1e-4
    return log(function(dT * (1 + d)) / function(dT * (1 - d))) / (
        log(1 + d) - log(1 - d))


def crossover(shape=pi, prefactor=1.0, energy_factor=1.0):
    gg = g * energy_factor
    target = 3 * log(Omega1 / (2 * pi * b))

    def balance(dT):
        x = x_per_kelvin * dT
        return log(prefactor) + 3 * log(gg) - 3.5 * log(x) - shape * gg**2 / x - target
    return brentq(balance, 0.3, 12.0)


dT_x = crossover()
G_x = pi * g * g / (x_per_kelvin * dT_x)
assert abs(spiral_rate(dT_x) / many_nuclei_rate(dT_x) - 1) < 1e-6
spacing_x = 2 * pi * critical_radius(dT_x) / Omega1
nuclei_per_turn = nucleation_master(dT_x)[0] * spacing_x**3 / (speed_per_kelvin * dT_x)
assert abs(nuclei_per_turn * b**3 - 1) < 0.02
slope_sp = log_slope(spiral_rate, dT_x)
slope_many = log_slope(many_nuclei_rate, dT_x)
slope_one = log_slope(single_nucleus_rate, dT_x)
assert abs(slope_sp - 2) < 1e-4
assert abs(slope_many - (5 / 6 + G_x / 3)) < 1e-3
assert abs(slope_one - (0.5 + G_x)) < 1e-3
ratios = [many_nuclei_rate(d) / spiral_rate(d) for d in (0.5, 1, 2, 3, 4)]
assert all(a < c for a, c in zip(ratios, ratios[1:]))

# ---------- effects left out ----------
rho1 = critical_radius(1.0)
strain1 = (shear_modulus * h**2 * s * h / (8 * pi**2 * rho1**2)
           / (heat_fusion / T_melt))
Omega_strained = spiral_rotation(strain1)
spacing1 = 2 * pi * rho1 / Omega1
line_heat = h * speed_per_kelvin * heat_fusion / (s * h)
self_heating = line_heat / (2 * pi * heat_conductivity) * log(spacing1 / h)

# ---------- output ----------
print(f"inputs: lattice {lattice*1e9:.2f} nm, T_melt {T_melt:.0f} K")
print(f"heat of fusion {heat_fusion/charge:.2f} eV/atom")
print(f"step free energy {step_energy/charge*1e-9:.2f} eV/nm")
print(f"step speed {speed_per_kelvin:.2f} m/s per K; facet side {facet_side*1e3:.0f} mm")
print(f"step height h = {h*1e9:.3f} nm; area per atom s = {s*1e18:.4f} nm^2")
print(f"kT = {kT/charge:.4f} eV; g = {g:.4f}; K = {K:.1f} m/s")
print(f"driving force per kelvin = {heat_fusion/T_melt/charge*1e3:.4f} meV")
print(f"x per kelvin = {x_per_kelvin:.5f}")
print(f"Omega1 by shooting = {Omega1:.5f}; spacing/rho_c = {2*pi/Omega1:.2f}")
print(f"Omega1 from moving step: inner {turn_inner:.4f}, outer {turn_outer:.4f}")
print(f"bare fraction at t=0.8: sampled {bare_sampled:.3f}, formula {bare_formula:.3f}")
print(f"b (multilayer) = {b:.2f}; one-layer estimate = {b_single:.3f}")
print(f"source at 2b: total rate/(2b) = {fast/(2*b):.3f}")
print(f"source at b/2: total rate/b = {slow/b:.3f}")
flux3 = nucleation_master(3.0)[0]
print(f"J at 3 K: master eq. {flux3:.4e}, formula {nucleation_rate(3.0):.4e} /(m^2 s)")
print("rates in um/s; 2D = smaller of single- and many-nuclei laws")
for dT in (0.5, 1.0, 2.0, 3.0, 4.0, 5.0):
    two_d = min(single_nucleus_rate(dT), many_nuclei_rate(dT))
    barrier = pi * g * g / (x_per_kelvin * dT)
    print(f"dT {dT:.1f} K: rho_c {critical_radius(dT)*1e9:.2f} nm, barrier/kT {barrier:.1f},"
          f" spiral {spiral_rate(dT)*1e6:.3g}, 2D {two_d*1e6:.3g}")
J1 = nucleation_rate(1.0)
print(f"1 K: spiral spacing = {spacing1*1e9:.0f} nm")
print(f"1 K: J = {J1:.3g} /(m^2 s); wait for one nucleus = {1/(J1*area)/86400:.3g} days")
print(f"1 K: time per spiral layer = {h/spiral_rate(1.0)*1e6:.3g} us")
print(f"1 K: length (v/J)^(1/3) = {(speed_per_kelvin/J1)**(1/3)*1e3:.3g} mm")
print(f"1 K: many-nuclei law (not valid on this facet) = {many_nuclei_rate(1.0)*1e6:.3g} um/s")
print(f"crossover undercooling = {dT_x:.2f} K; barrier/kT there = {G_x:.1f}")
print(f"crossover driving force = {heat_fusion*dT_x/T_melt/charge*1e3:.3f} meV")
print(f"crossover rate = {spiral_rate(dT_x)*1e6:.0f} um/s; spacing = {spacing_x*1e9:.0f} nm")
print(f"crossover J*spacing^3/v = {nuclei_per_turn:.3f}; b^-3 = {b**-3:.3f}")
print(f"log slopes there: spiral {slope_sp:.2f}, many {slope_many:.2f}, single {slope_one:.2f}")
print("effects left out:")
print(f"triangular nuclei: crossover = {crossover(shape=p_triangle):.2f} K")
print(f"J prefactor x1000: crossover = {crossover(prefactor=1e3):.2f} K")
print(f"J prefactor /1000: crossover = {crossover(prefactor=1e-3):.2f} K")
print(f"step energy +10%: crossover = {crossover(energy_factor=1.1):.2f} K")
print(f"strain energy at rho_c / driving force, 1 K = {strain1:.3f}")
print(f"spiral rate with strain / without, 1 K = {Omega_strained/Omega1:.3f}")
print(f"self-heating of a step at 1 K = {self_heating*1e3:.2f} mK")
print(f"linearisation error x/2 at crossover = {x_per_kelvin*dT_x/2*100:.2f} %")
print("done: every assertion held")
```

Output:

```
inputs: lattice 0.57 nm, T_melt 1200 K
heat of fusion 0.38 eV/atom
step free energy 0.10 eV/nm
step speed 0.10 m/s per K; facet side 1 mm
step height h = 0.329 nm; area per atom s = 0.0703 nm^2
kT = 0.1034 eV; g = 0.2565; K = 32.7 m/s
driving force per kelvin = 0.3167 meV
x per kelvin = 0.00306
Omega1 by shooting = 0.33096; spacing/rho_c = 18.98
Omega1 from moving step: inner 0.3310, outer 0.3310
bare fraction at t=0.8: sampled 0.586, formula 0.585
b (multilayer) = 1.43; one-layer estimate = 1.137
source at 2b: total rate/(2b) = 1.034
source at b/2: total rate/b = 1.035
J at 3 K: master eq. 2.8517e+19, formula 2.8517e+19 /(m^2 s)
rates in um/s; 2D = smaller of single- and many-nuclei laws
dT 0.5 K: rho_c 44.43 nm, barrier/kT 135.0, spiral 19.5, 2D 5.44e-40
dT 1.0 K: rho_c 22.21 nm, barrier/kT 67.5, spiral 78, 2D 1.57e-10
dT 2.0 K: rho_c 11.11 nm, barrier/kT 33.7, spiral 312, 2D 10.8
dT 3.0 K: rho_c 7.40 nm, barrier/kT 22.5, spiral 702, 2D 644
dT 4.0 K: rho_c 5.55 nm, barrier/kT 16.9, spiral 1.25e+03, 2D 5.34e+03
dT 5.0 K: rho_c 4.44 nm, barrier/kT 13.5, spiral 1.95e+03, 2D 1.98e+04
1 K: spiral spacing = 422 nm
1 K: J = 0.476 /(m^2 s); wait for one nucleus = 24.3 days
1 K: time per spiral layer = 4.22 us
1 K: length (v/J)^(1/3) = 595 mm
1 K: many-nuclei law (not valid on this facet) = 7.92e-05 um/s
crossover undercooling = 3.04 K; barrier/kT there = 22.2
crossover driving force = 0.963 meV
crossover rate = 722 um/s; spacing = 139 nm
crossover J*spacing^3/v = 0.342; b^-3 = 0.342
log slopes there: spiral 2.00, many 8.23, single 22.69
effects left out:
triangular nuclei: crossover = 5.56 K
J prefactor x1000: crossover = 2.24 K
J prefactor /1000: crossover = 4.98 K
step energy +10%: crossover = 3.76 K
strain energy at rho_c / driving force, 1 K = 0.051
spiral rate with strain / without, 1 K = 0.940
self-heating of a step at 1 K = 4.93 mK
linearisation error x/2 at crossover = 0.47 %
done: every assertion held
```
